# Martensite fraction on cooling and the best quench temperature in quench-and-partition steel

The Koistinen–Marburger equation gives the volume fraction $f$ of austenite that has become martensite on cooling to a temperature $T$ below the martensite start temperature $M_s$:

$$f = 1-\exp[-\alpha(M_s-T)],\qquad \alpha = V\varphi\,\frac{d\Delta G}{dT}.$$

This page derives it twice and then uses it to choose the temperature at which the first quench should stop.

## Conventions and shared premises

- $\Delta G$ is the Gibbs energy of martensite minus that of austenite, per unit volume. The driving force is $-\Delta G$.
- $\Delta G$ is linear in $T$ with slope $s=d\Delta G/dT>0$, so cooling raises the driving force.
- The rise of the driving force since $M_s$ is
$$x=\Delta G(M_s)-\Delta G(T)=s(M_s-T).$$
- The transformation is athermal: on cooling, $f$ depends on $T$ and not on time.
- Both phases have the same density, so volume fractions are also mass fractions.
- $V$ is the volume of a plate, and $\varphi$ is a constant with the unit of plates per joule. Its meaning is set in each route.

## Route 1: a rate equation for the remaining austenite

Let $dN$ be the number of new plates per unit volume of *remaining austenite* during a small temperature step. Magee's premise is that it is proportional to the increase of the driving force:

$$dN=-\varphi\,d(\Delta G).$$

On cooling, $d(\Delta G)<0$, so $dN>0$.

A unit volume of specimen contains the austenite volume $1-f$. It therefore gains $(1-f)\,dN$ plates. If the mean volume of the new plates stays at $V$ throughout, the fraction grows by

$$df=(1-f)\,V\,dN=-(1-f)\,V\varphi\,d(\Delta G)=-(1-f)\,V\varphi s\,dT.$$

Separate the variables and integrate from $M_s$, where $f=0$, to $T$:

$$\int_0^f\frac{df'}{1-f'}=-V\varphi s\int_{M_s}^{T}dT'.$$

The left side is $-\ln(1-f)$ and the right side is $V\varphi s(M_s-T)$. Hence

$$1-f=\exp[-V\varphi s(M_s-T)],$$

which is the stated equation with $\alpha=V\varphi s$.

The number of plates per unit volume of *specimen* is $f/V$, because each plate adds $V$ on average. It differs from $N$, whose reference volume shrinks as austenite is consumed.

## Route 2: counting cells without a trigger

This route uses probability and no rate equation. Divide a specimen of volume $\Omega$ into cells of equal volume $V$. Each cell contains defects that can start martensite, and each defect has its own threshold of driving force. A cell transforms completely, as one plate, when the first of its defects reaches its threshold. Neighbouring cells do not influence it.

Let $\varphi$ now be the number of defects per unit volume and per unit interval of threshold, constant above the driving force at $M_s$ and zero below it. After a rise $x$, the number of defects in the specimen whose thresholds have been reached is $\varphi x\Omega$.

The defects are placed independently and uniformly in $\Omega$. One defect misses a chosen cell with probability $1-V/\Omega$. All the triggered defects miss it with probability

$$P_0=\left(1-\frac{V}{\Omega}\right)^{\varphi x\Omega}.$$

For a large specimen,

$$\lim_{\Omega\to\infty}P_0=\exp(-\varphi Vx).$$

The cells have equal volumes, so the expected austenite fraction equals the probability that a cell is still untransformed. With $x=s(M_s-T)$,

$$1-f=\exp[-V\varphi s(M_s-T)].$$

The two meanings of $\varphi$ agree. In a further step $dx$, an untransformed cell is triggered with probability $\varphi V\,dx$. Division by its volume $V$ gives $\varphi\,dx$ new plates per unit volume of austenite, which is Magee's premise.

## What each route assumes

| | Route 1 | Route 2 |
|---|---|---|
| Source of plates | New plates per austenite volume proportional to the rise of driving force | Randomly placed defects with a uniform density of thresholds |
| Plate volume | Mean volume of *new* plates constant during cooling | All cells equal, each filled by one plate |
| Interaction | None that changes $\varphi$ or the mean $V$ | Cells transform independently |
| Shared | Linear $\Delta G(T)$, athermal transformation, equal densities | The same |

The premise on volume matters. Keep the defects of Route 2, but let the cell volumes $v$ have the number distribution $e^{-v/b}/b$ with mean $b$. Weighting each cell by its volume gives

$$1-f=\int_0^\infty \frac{v}{b}\,\frac{e^{-v/b}}{b}\,e^{-\varphi vx}\,dv=\frac{1}{(1+\varphi bx)^2}.$$

This is no longer an exponential. Large cells are more likely to contain a triggered defect, so they tend to go first. The mean volume of the new plates is

$$V(x)=\frac{\int_0^\infty v^2e^{-v/b-\varphi vx}\,dv}{\int_0^\infty v\,e^{-v/b-\varphi vx}\,dv}=\frac{2b}{1+\varphi bx},$$

which falls during cooling. Inserting this $V(x)$ into the rate equation of Route 1 returns the same non-exponential law. A constant mean volume of *all cells* is therefore not enough: the mean volume of the *next* plates must stay constant.

## Use: where to stop the first quench

In quench-and-partition treatment, steel is cooled to a temperature $T_q$ between the final temperature $T_r$ and $M_s$. It is then held so that carbon moves from martensite to austenite, and finally cooled to $T_r$. The aim here is the largest final austenite fraction $R$.

The further premises are:

- All carbon ends up in the austenite, uniformly, and no carbides form.
- The phase fractions do not change during the hold.
- Carbon lowers the start temperature linearly, by $k$ per unit mass fraction.
- The enriched austenite follows the same equation with the same $\alpha$ from its new start temperature.

After the first quench the austenite fraction is $g=\exp[-\alpha(M_s-T_q)]$. With mean carbon content $C_0$, the carbon balance gives $C_\gamma=C_0/g$. The new start temperature is

$$M_s'=M_s-kC_0\left(\frac1g-1\right).$$

The final austenite fraction is

$$R=\begin{cases}g, & M_s'\le T_r,\\ g\exp[-\alpha(M_s'-T_r)], & M_s'>T_r.\end{cases}$$

Setting $M_s'=T_r$ gives

$$g^*=\frac{kC_0}{kC_0+M_s-T_r},\qquad T_q^*=M_s-\frac1\alpha\ln\left(1+\frac{M_s-T_r}{kC_0}\right).$$

To show that this is the maximum, consider both sides:

1. For $g\le g^*$, $R=g$ rises up to $g^*$.
2. For $g\ge g^*$,
$$\frac{d\ln R}{dg}=\frac{g-\alpha kC_0}{g^2}.$$
This can change sign only from negative to positive, so the largest $R$ on this side lies at $g=g^*$ or at $g=1$.
3. At $g=1$, $R=\exp[-\alpha(M_s-T_r)]$. This is smaller than $g^*$ exactly when $T_q^*>T_r$.

Thus $T_q^*$ is the optimum whenever it lies above $T_r$.

### Worked example

Take a model steel with these assumed parameters:

- plate volume $V$ = 2.5 × 10⁻¹⁷ m³
- $\varphi$ = 5.5 × 10⁸ J⁻¹
- slope $s$ = 8 × 10⁵ J m⁻³ K⁻¹
- $M_s$ = 650 K
- $k$ = 42000 K per unit mass fraction of carbon

The carbon mass fraction is $C_0$ = 0.002, and $T_r$ = 298 K. Then $\alpha=V\varphi s$ = 0.0110 K⁻¹, and the optimum is $T_q^*$ = 500 K. The table also shows quenches that stop 20 K below and above it.

| $T_q$ (K) | $g$ after first quench | $C_\gamma$ (mass fraction) | $M_s'$ (K) | Final austenite $R$ | Fresh martensite $g-R$ |
|---|---|---|---|---|---|
| 480 | 0.155 | 0.0129 | 191 | 0.155 | 0 |
| 500 | 0.193 | 0.0104 | 298 | 0.193 | 0 |
| 520 | 0.240 | 0.00833 | 384 | 0.0931 | 0.147 |

Below the optimum, less austenite survives the first quench. Above it, more survives, but its lower carbon content lets part of it transform in the final quench. In this model, stopping too high by 20 K costs more austenite than stopping too low by the same amount.

The peak fraction $g^*$ does not contain $\alpha$, whereas the undercooling $M_s-T_q^*$ is proportional to $1/\alpha$. Doubling the plate volume at fixed $\varphi$ and $s$ therefore halves the required undercooling and leaves the peak fraction unchanged.